\section*{Quasi-cubic wurtzite valence parameters from the zincblende Hamiltonian along [111]}

\section{Wavevector along [111]}

Take the three $p$-like valence orbitals $X,Y,Z$ of a zincblende crystal, without spin, and a wavevector $\mathbf k=k(1,1,1)/\sqrt3$. To second order in $k$, cubic symmetry allows three constants $L,M,N$, given here in units of $\hbar^2/2m_0$. In cubic axes
\begin{equation}
h_{ii}=Lk_i^2+M(k^2-k_i^2),\qquad h_{ij}=Nk_ik_j\quad(i\neq j).
\label{dkk}
\end{equation}
Here every $k_i^2$ and every $k_ik_j$ equals $k^2/3$. All diagonal elements are therefore $(L+2M)k^2/3$, and all off-diagonal elements are $Nk^2/3$. The orbital $(X+Y+Z)/\sqrt3$, which points along $\mathbf k$, and the two orbitals perpendicular to it have the eigenvalues
\begin{equation}
h_\parallel=\tfrac13(L+2M+2N)k^2,\qquad h_\perp=\tfrac13(L+2M-N)k^2 .
\end{equation}
In wurtzite notation, with the $c$ axis along $\mathbf k$, these are $A_1k^2$ and $(A_1+A_3)k^2$. Subtraction gives $A_3=-N$. The other relations need a general wavevector.

Energies are electron energies, so a valence band has negative curvature. The energy is $(\hbar^2/2m_0)h$, or $h/2$ in Hartree atomic units. Luttinger's parameters enter through
\begin{equation}
L=-(\gamma_1+4\gamma_2),\quad M=-(\gamma_1-2\gamma_2),\quad N=-6\gamma_3 .
\label{lutt}
\end{equation}

\section{Target form and axes}

The new axes are $x'=[11\bar2]/\sqrt6$, $y'=[\bar110]/\sqrt2$ and $z'=[111]/\sqrt3$, a right-handed set. From here on $k_x,k_y,k_z$ refer to these axes and the primes are dropped. Define $k_\pm=k_x\pm ik_y$, $k_\perp^2=k_+k_-$ and
\begin{equation}
|\pm\rangle=\mp(|X\rangle\pm i|Y\rangle)/\sqrt2,\qquad |Z\rangle .
\end{equation}
The part of the wurtzite matrix that is quadratic in $k$, without spin, is
\begin{align}
h_{ZZ}&=A_1k_z^2+A_2k_\perp^2,\nonumber\\
h_{++}=h_{--}&=(A_1+A_3)k_z^2+(A_2+A_4)k_\perp^2,\nonumber\\
h_{+-}&=-A_5k_-^2,\quad h_{+Z}=-A_6k_-k_z,\quad h_{-Z}=A_6k_+k_z,
\label{wz}
\end{align}
with the remaining elements fixed by hermiticity. The sign of $A_6$ depends on the phase of $|Z\rangle$: replacing $|Z\rangle$ by $-|Z\rangle$ reverses it. Parameter sets from different sources must be brought to one convention before they are compared.

\section{Rotation of the orbital part}

Let $D=L-M-N$. Equation (\ref{dkk}) can be written as
\begin{equation}
h=Mk^2\,\mathbf 1+N\,\mathbf k\mathbf k^{T}+D\,Q,\qquad Q=\sum_{i=1}^3k_i^2\,|i\rangle\langle i| ,
\label{split}
\end{equation}
where $i$ runs over the cubic axes. The diagonal coefficient of $k_i^2$ is $M+N+D=L$, as required. The first two terms have the same form in every frame, so only $Q$ needs work.

In the new frame the cubic unit vectors are
\begin{equation}
\mathbf e_i=\sqrt{\tfrac23}\,(\cos\varphi_i,\sin\varphi_i,0)+\tfrac1{\sqrt3}(0,0,1),\qquad \varphi_i=-60^\circ,\,60^\circ,\,180^\circ .
\end{equation}
Therefore $k_i=\mathbf k\cdot\mathbf e_i=k_z/\sqrt3+(k_+e^{-i\varphi_i}+k_-e^{i\varphi_i})/\sqrt6$. Its square is
\begin{align}
k_i^2=\tfrac13k^2&+\tfrac{\sqrt2}3k_z\left(k_+e^{-i\varphi_i}+k_-e^{i\varphi_i}\right)\nonumber\\
&+\tfrac16\left(k_+^2e^{-2i\varphi_i}+k_-^2e^{2i\varphi_i}\right).
\label{ksq}
\end{align}
The cubic orbitals overlap with the new basis as
\begin{equation}
\langle i|+\rangle=-e^{i\varphi_i}/\sqrt3,\quad \langle i|-\rangle=e^{-i\varphi_i}/\sqrt3,\quad \langle i|Z\rangle=1/\sqrt3 .
\end{equation}
The sum $\sum_ie^{in\varphi_i}$ is $3$ for $n=0$, $-3$ for $n=\pm3$, and zero for $n=\pm1,\pm2,\pm4$.

Each new orbital has weight $1/3$ on each cubic orbital, so the three diagonal elements of $Q$ are equal:
\begin{equation}
Q_{++}=Q_{--}=Q_{ZZ}=\tfrac13\sum_ik_i^2=\tfrac13k^2 .
\end{equation}
For the off-diagonal elements, insert (\ref{ksq}) and keep the surviving harmonics:
\begin{align}
Q_{+-}&=-\tfrac13\sum_ik_i^2e^{-2i\varphi_i}=-\tfrac16k_-^2+\tfrac{\sqrt2}3k_zk_+,\nonumber\\
Q_{+Z}&=-\tfrac13\sum_ik_i^2e^{-i\varphi_i}=-\tfrac{\sqrt2}3k_zk_-+\tfrac16k_+^2,\nonumber\\
Q_{-Z}&=\tfrac13\sum_ik_i^2e^{i\varphi_i}=\tfrac{\sqrt2}3k_zk_+-\tfrac16k_-^2 .
\label{Q}
\end{align}
In each line the first term comes from $n=0$ and the second from $n=\pm3$.

For $\mathbf k\mathbf k^T$ use $\langle+|\mathbf k\rangle=-k_-/\sqrt2$, $\langle-|\mathbf k\rangle=k_+/\sqrt2$ and $\langle Z|\mathbf k\rangle=k_z$. Its elements are $k_\perp^2/2$ for $++$ and $--$, $k_z^2$ for $ZZ$, $-k_-^2/2$ for $+-$, $-k_-k_z/\sqrt2$ for $+Z$, and $k_+k_z/\sqrt2$ for $-Z$.

The diagonal elements of (\ref{split}) are then
\begin{align}
h_{ZZ}&=(M+\tfrac D3)k^2+Nk_z^2,\nonumber\\
h_{++}&=(M+\tfrac D3)k^2+\tfrac N2k_\perp^2 .
\end{align}
Their difference is $h_{++}-h_{ZZ}=-Nk_z^2+\tfrac N2k_\perp^2$, which must equal $A_3k_z^2+A_4k_\perp^2$. Comparing all elements with (\ref{wz}), and using (\ref{lutt}) with $D=6(\gamma_3-\gamma_2)$, gives
\begin{align}
A_1&=M+N+\tfrac D3=-(\gamma_1+4\gamma_3),\nonumber\\
A_2&=M+\tfrac D3=-(\gamma_1-2\gamma_3),\nonumber\\
A_3&=-N=6\gamma_3,\qquad A_4=\tfrac N2=-3\gamma_3,\nonumber\\
A_5&=\tfrac N2+\tfrac D6=-(\gamma_2+2\gamma_3),\nonumber\\
A_6&=\sqrt2\left(\tfrac N2+\tfrac D3\right)=-\sqrt2(2\gamma_2+\gamma_3).
\label{A}
\end{align}
It follows that
\begin{equation}
A_1-A_2=-A_3=2A_4=N .
\label{qc}
\end{equation}
Also $A_3+4A_5=-N+2N+\tfrac23D=N+\tfrac23D$, and $\sqrt2A_6=N+\tfrac23D$, so
\begin{equation}
A_3+4A_5=\sqrt2A_6 .
\label{qc2}
\end{equation}
Six wurtzite constants are thus fixed by three cubic ones.

\section{The terms that must be removed}

The rotated matrix is not yet of the form (\ref{wz}). The second terms in (\ref{Q}) leave
\begin{equation}
t_{+-}=\tfrac{\sqrt2}3Dk_zk_+,\quad t_{+Z}=\tfrac D6k_+^2,\quad t_{-Z}=-\tfrac D6k_-^2 .
\label{trig}
\end{equation}
A zincblende crystal has only threefold symmetry about [111], and these terms express it. Under a half-turn about $z$, $k_\pm$ and $|\pm\rangle$ change sign while $k_z$ and $|Z\rangle$ do not. Each element in (\ref{trig}) is then reversed, whereas the elements in (\ref{wz}) keep their form. The sixfold screw axis of wurtzite contains such a half-turn in its point-group action, so (\ref{trig}) is forbidden there.

The quasi-cubic model averages the rotated matrix over the two zincblende orientations related by the half-turn, which are twins. The average is (\ref{wz}) with (\ref{A}). For 40 sets of $L,M,N$ and $\mathbf k$ drawn from unit normal distributions, direct numerical rotation agreed with (\ref{wz}) plus (\ref{trig}), and the twin average with (\ref{wz}) alone, to $4\times10^{-15}$ in every element.

\section{What the diagonal relations do and do not prove}

Relation (\ref{qc}) has a shorter explanation. Every term of (\ref{split}) is unchanged when the pair of orbital indices is exchanged with the pair of wavevector indices. The coefficient of $k_x^2$ in $h_{ZZ}$ therefore equals that of $k_z^2$ in $h_{XX}$:
\begin{equation}
A_2=A_1+A_3 .
\label{recip}
\end{equation}
The trace over orbitals is $(L+2M)k^2$, which is isotropic. Equating its coefficients of $k_z^2$ and $k_\perp^2$ gives $3A_1+2A_3=3A_2+2A_4$. With (\ref{recip}) this becomes $3(A_1-A_2)=2A_4+2(A_1-A_2)$, that is, $A_1-A_2=2A_4$.

The argument is not special to [111]. It needs only that $h_{ZZ}$ and $h_{++}$ be isotropic in the plane normal to the axis. This holds about [111] and [001], and about other axes after averaging over rotations. About [001], equation (\ref{dkk}) gives $h_{ZZ}=Lk_z^2+Mk_\perp^2$ and $h_{++}=Mk_z^2+\tfrac12(L+M)k_\perp^2$. Relation (\ref{qc}) holds again, with the common value $L-M$ instead of $N$. A code that satisfies (\ref{qc}) may thus still have the wrong axis; the values in (\ref{A}) must be checked as well.

\section{Spin-orbit coupling and band edges}

Assume that the spin-orbit coupling is that of an isotropic $p$ shell, $H_{so}=(\Delta_{so}/3)\,\mathbf L\cdot\boldsymbol\sigma$. It is a scalar product, so rotating orbitals and spin together leaves it unchanged. With $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
\end{equation}
Wurtzite symmetry permits different strengths for the two parts. They are defined by $\langle+\!\uparrow|H|+\!\uparrow\rangle=\Delta_1+\Delta_2$ and $\langle Z\!\downarrow|H|-\!\uparrow\rangle=\sqrt2\Delta_3$, where $\Delta_1L_z^2$ is the crystal field. Since $\langle Z|L_+|-\rangle=\sqrt2$, the isotropic coupling gives
\begin{equation}
\Delta_2=\Delta_3=\Delta_{so}/3 .
\end{equation}
The crystal field does not follow from the rotation. Unstrained zincblende has $\Delta_1=0$, and in the wurtzite model $\Delta_1$ is an added parameter.

The equality can fail when $|Z\rangle$ differs in character from $|X\rangle$ and $|Y\rangle$. If $|Z\rangle$ contains a share $w_s$ of $s$ character, which $\mathbf L$ annihilates, its $p$ amplitude is $\sqrt{1-w_s}$. The element $\Delta_2$ does not involve $|Z\rangle$, so $\Delta_3=\sqrt{1-w_s}\,\Delta_2$.

At $\mathbf k=0$ the state $|+\!\uparrow\rangle$ stands alone, and $|-\!\uparrow\rangle$ couples to $|Z\!\downarrow\rangle$:
\begin{equation}
\begin{pmatrix}\Delta_1-\Delta_2&\sqrt2\Delta_3\\ \sqrt2\Delta_3&0\end{pmatrix}.
\end{equation}
The edges, each doubly degenerate, are
\begin{align}
E_A&=\Delta_1+\Delta_2,\nonumber\\
E_{B,C}&=\frac{\Delta_1-\Delta_2}2\pm\sqrt{\left(\frac{\Delta_1-\Delta_2}2\right)^2+2\Delta_3^2}.
\label{edges}
\end{align}
For $\Delta_1=0$ and $\Delta_2=\Delta_3$ the root is $3\Delta_2/2$. Then $E_A=E_B=\Delta_{so}/3$ and $E_C=-2\Delta_{so}/3$, the zincblende result.

The second row of the matrix gives the amplitude ratio $E:\sqrt2\Delta_3$. The weight of $|\pm\rangle$ in band $B$ or $C$ is therefore $w=E^2/(E^2+2\Delta_3^2)$; for band $A$ it is one. The kinetic matrix does not act on spin, so its expectation value has no cross term between the two components. The zone-centre masses in units of $m_0$ are
\begin{equation}
m_\parallel=-\frac1{A_1+wA_3},\qquad m_\perp=-\frac1{A_2+wA_4}.
\label{mass}
\end{equation}
The elements $A_5$, $A_6$ and (\ref{trig}) connect different levels and enter at order $k^4$ divided by a level splitting. Within a degenerate pair their contributions cancel. Formula (\ref{mass}) requires nondegenerate edges, kinetic energies well below their splittings, and neglect of the $k$-linear term introduced below.

\section{Numbers in the regime of GaN}

Take $\gamma_1,\gamma_2,\gamma_3=2.7,0.8,1.0$, $\Delta_1=10$~meV and $\Delta_{so}=18$~meV. These are rough values in the regime of GaN, not a fitted set. Equation (\ref{lutt}) gives $L=-5.9$, $M=-1.1$, $N=-6.0$ and $D=1.2$, and (\ref{A}) gives
\begin{align}
A_1&=-6.70,& A_2&=-0.70,& A_3&=6.00,\nonumber\\
A_4&=-3.00,& A_5&=-2.80,& A_6&=-3.68 .
\end{align}
Both sides of (\ref{qc2}) are $-5.20$.

With $\Delta_2=\Delta_3=6$~meV, $E_A=16$~meV and $E_{B,C}=2\pm\sqrt{4+72}$~meV, or $10.72$ and $-6.72$~meV. For band $B$, $w=114.9/(114.9+72)=0.615$, so $m_\parallel=1/(6.70-3.69)=0.33$. The masses along and across $c$ are
\begin{center}
\begin{tabular}{lccc}
band & $w$ & $m_\parallel/m_0$ & $m_\perp/m_0$\\
$A$ & 1.000 & 1.43 & 0.27\\
$B$ & 0.615 & 0.33 & 0.39\\
$C$ & 0.385 & 0.23 & 0.54
\end{tabular}
\end{center}

\subsection{Hole statistics}

The effective density of states, referred to $E_A$, is
\begin{equation}
N_v=\int\frac{d^3k}{(2\pi)^3}\sum_{n=1}^6e^{[E_n(\mathbf k)-E_A]/k_BT}.
\end{equation}
Integrating all six bands at 300~K gives $N_v=4.8\times10^{19}$~cm$^{-3}$. Three parabolic bands with the masses above give $1.5\times10^{19}$~cm$^{-3}$, too small by a factor of 3.1 within this model. The reason is that zone-centre masses require $k_BT$ to be much smaller than the band splittings. Here $k_BT=25.9$~meV, while bands $B$ and $C$ lie only $5.3$ and $22.7$~meV below $A$. At 0.1~K the ratio of the two results is 1.004.

The opposite limit shows one source of the extra states. When the kinetic energy is much larger than all $\Delta$'s, drop them and set $k_z=0$. The eigenvalues of (\ref{wz}) are then $A_2k_\perp^2$ and $(A_2+A_4\pm A_5)k_\perp^2$, with masses $1/0.70=1.43$, $1/0.90=1.11$ and $1/6.50=0.15$. Two bands are now heavy across $c$, whereas the largest zone-centre value is 0.54. Parabolic zone-centre masses should not be used for room-temperature statistics with these splittings.

At 500~K, $N_v=1.17\times10^{20}$~cm$^{-3}$, a factor 2.4 above the 300~K value. Without the $\Delta$'s the Hamiltonian is homogeneous in $k^2$ and $N_v$ scales as $T^{3/2}$, a factor 2.15. The excess is due to the $\Delta$'s.

For $p=10^{18}$~cm$^{-3}$ at 300~K, Boltzmann statistics place the Fermi level $k_BT\ln(N_v/p)=25.85\ln48.3=100.2$~meV above $E_A$. Fermi--Dirac statistics give 100.1~meV, so degeneracy is negligible here.

\subsection{Size of the neglected terms}

Keeping (\ref{trig}), with all other parameters fixed, raises $N_v$ at 300~K by 10\%. This is the error made by using the rotated matrix without the twin average, for this parameter set. Its size depends strongly on $\gamma_3$. With $\gamma_3=1.1$ and the rest unchanged, the cubic coefficient $(L+M-N)/2$ of the heavy band along [110] moves from $-0.5$ to $-0.2$ and the increase becomes 49\%. The averaged $N_v$ then becomes $6.3\times10^{19}$~cm$^{-3}$, 3.8 times its parabolic value. The sign of the error is general. Let $H_1,H_2$ be the twin Hamiltonians, $\bar H$ their mean, $|a\rangle$ the eigenstates of $\bar H$, and $\beta=1/k_BT$. Convexity of the exponential, used twice, gives
\begin{equation}
\mathrm{Tr}\,e^{\beta\bar H}\le\tfrac12\sum_{a,j}e^{\beta\langle a|H_j|a\rangle}\le\tfrac12\sum_j\mathrm{Tr}\,e^{\beta H_j}.
\end{equation}
After integration over $\mathbf k$ both twins contribute equally, so averaging cannot raise $N_v$.

Wurtzite also allows a $k$-linear term, with elements $-i\alpha k_-$ in $h_{+Z}$ and $i\alpha k_+$ in $h_{-Z}$ when written as energies. For a rough $\alpha=0.1$~eV\,\AA\ it raises $N_v$ at 300~K by 1\%. Its effect near the zone centre is larger. It splits the pairs $B$ and $C$ by $\pm2\alpha\sqrt{w(1-w)}\,k_\perp$, and in second order it changes the pair-averaged $m_\perp$ of $A,B,C$ to 0.29, 0.37 and 0.52. An assumed $s$ share of 10\% in $|Z\rangle$ gives $\Delta_3/\Delta_2=0.949$ and moves the $A$--$B$ splitting from 5.3 to 5.7~meV. The thermal root-mean-square $k_z$ is 0.11 of $\pi/c$ for $c\approx0.52$~nm, so most holes lie well inside the zone.

Strain, which the example ignores, also shifts the band edges. Biaxial strain acts partly as a change $\delta$ of $\Delta_1$. For $\delta=10$~meV, (\ref{edges}) gives $E_A=26$ and $E_{B,C}=7\pm11$~meV, so the $A$--$B$ splitting grows from 5.3 to 8~meV. Adding $\delta L_z^2$ raises each level by between 0 and $\delta$, while $E_A$ rises by $\delta$. Hence $N_v$ changes by a factor between $e^{-10/25.85}=0.68$ and 1.

\section{How stacking can break the relations}

A lattice model shows one effect that the twin average omits. Place $p$ orbitals on close-packed sites at unit distance, with hopping matrix $T(\mathbf d)=V_\pi\mathbf 1+(V_\sigma-V_\pi)\mathbf d\mathbf d^T$ to nearest neighbours. In cubic stacking a site has six neighbours in its layer, three above at $\mathbf u$, and three below at $-\mathbf u$. In hexagonal stacking the lower three are the mirror images $\mathcal M\mathbf u$, and the cell contains two layers.

Let $P$ be the in-layer Bloch sum. The block for states symmetric in the two layers is $P+\sum_{\mathbf d}T(\mathbf d)\cos\mathbf k\cdot\mathbf d$, with $\mathbf d$ running over $\mathbf u$ and $\mathcal M\mathbf u$. One cubic orientation gives $P+2\sum_{\mathbf u}T(\mathbf u)\cos\mathbf k\cdot\mathbf u$. Its twin has $\mathcal M\mathbf u$ in place of $\mathbf u$, because the half-turn takes $\mathbf u$ to $-\mathcal M\mathbf u$ and the summand is even. The symmetric block is therefore the twin average.

The symmetric states also couple to the antisymmetric ones, with a matrix of magnitude $C=\sum_{\mathbf d}T(\mathbf d)\,\mathbf k\cdot\mathbf d$ to first order in $k$. Terms odd in height cancel between $\mathbf u$ and $\mathcal M\mathbf u$, and terms linear in the horizontal part of $\mathbf d$ sum to zero. What remains is cubic in the horizontal part, which has length $1/\sqrt3$ and threefold azimuths. In the $X,Y$ basis, up to a sign,
\begin{equation}
C=\frac{6(V_\sigma-V_\pi)}{3\sqrt3}\,\frac14\begin{pmatrix}k_x&-k_y\\-k_y&-k_x\end{pmatrix},\quad C^2=\frac{(V_\sigma-V_\pi)^2}{12}k_\perp^2\mathbf 1 .
\end{equation}
For horizontal orbitals the interlayer sum at $\mathbf k=0$ is $6V_\pi+(V_\sigma-V_\pi)=V_\sigma+5V_\pi$. The symmetric level lies above the antisymmetric one by twice this. Second-order perturbation theory adds $C^2$ divided by that separation to $h_{++}$ and $h_{--}$, so that only $A_4$ changes:
\begin{equation}
\delta A_4=\frac{(V_\sigma-V_\pi)^2}{24(V_\sigma+5V_\pi)} .
\end{equation}
In this model the $A$'s are in units of energy times squared neighbour distance. For round values $V_\sigma=1$, $V_\pi=-0.1$, the shift is $1.21/12=0.101$, and $A_4$ moves from $-0.550$ to $-0.449$, by 18\% of its magnitude. The relation $A_1-A_2=-A_3=-1.10$ survives, but $2A_4$ becomes $-0.90$. These numbers are not an estimate for GaN. They show that stacking alone can break (\ref{qc}), even with ideal geometry and unchanged nearest-neighbour couplings.

For implementation, (\ref{A}) supplies starting values when only cubic parameters are known. Constants fitted directly to wurtzite bands should be used as they stand and not forced to obey (\ref{qc}). The numerical output gives further digits.

\section*{Table of computed values}
\begin{verbatim}
Largest error of rotated matrix, random tests: 4e-15
Luttinger-limit deviation ratio on doubling the splitting: 2.0001
Luttinger parameters g1, g2, g3 (rough): 2.7, 0.8, 1.0
L, M, N (hbar^2/2m0): -5.90, -1.10, -6.00
Cubic anisotropy D (hbar^2/2m0): 1.20
A1 (hbar^2/2m0): -6.700
A2 (hbar^2/2m0): -0.700
A3 (hbar^2/2m0): 6.000
A4 (hbar^2/2m0): -3.000
A5 (hbar^2/2m0): -2.800
A6 (hbar^2/2m0): -3.677
A1-A2, -A3, 2*A4: -6.000, -6.000, -6.000
A3+4*A5, sqrt(2)*A6: -5.200, -5.200
Trigonal coefficient of kz*k+ : 0.566 hbar^2/2m0
Trigonal coefficient of k+^2 : 0.200 hbar^2/2m0
Delta1, Delta_so (rough): 10.0, 18.0 meV
Delta2 = Delta3: 6.00 meV
Band A: edge 16.00 meV, |+-1> weight 1.000
Band A: mass along c 1.429, across c 0.270 m0
Band B: edge 10.72 meV, |+-1> weight 0.615
Band B: mass along c 0.332, across c 0.393 m0
Band C: edge -6.72 meV, |+-1> weight 0.385
Band C: mass along c 0.228, across c 0.539 m0
A-B and A-C splittings: 5.28, 22.72 meV
s share in Z: 0.10; Delta3/Delta2: 0.9487
A-B and A-C splittings with s share: 5.71, 22.29 meV
Thermal energy at 300 K: 25.85 meV
Nv at 300 K, six bands: 4.831e+19 cm^-3
Nv at 300 K, parabolic: 1.542e+19 cm^-3
Nv at 500 K, six bands: 1.166e+20 cm^-3
Six-band/parabolic Nv at 0.1 K: 1.0036
Nv change from trigonal terms, 300 K: 9.96 %
k-linear coefficient (rough): 0.1 eV angstrom
Nv change from k-linear term, 300 K: 0.99 %
Hole density chosen: 1.0e+18 cm^-3
Fermi level above band A edge, full statistics: 100.10 meV
Fermi level above band A edge, Boltzmann: 100.25 meV
Lattice constant c (rough): 0.52 nm
Thermal rms kz / (pi/c), 300 K: 0.109
Lattice model V_sigma, V_pi: 1.0, -0.1 (model units)
Lattice A1..A6, symmetric block: -1.2667, -0.1667, 1.1000, -0.5500, -0.4583, -0.5185
Lattice A1..A6, with folding: -1.2667, -0.1667, 1.1000, -0.4492, -0.4583, -0.5185
Lattice A4 shift from formula: 0.1008 (model units)
Lattice A4 shift relative to |A4|: 18.3 %
\end{verbatim}
